**Faceted regrowth: level-set solution against planar fronts**

The program solves $\phi_t+H(\nabla\phi)=0$, with $H(p)=|p|V(p/|p|)$ and $V(n)$ the speed of a front with normal $n$, for a growing rectangular seed and a shrinking round amorphous pocket. The reference is the maximum over planar fronts of many orientations, each moved independently by its own speed. The variable $s=V_{001}t$ is the advance of a 001 front in nanometres. Assertions cover the decrease of the first-order errors on refinement, their one-sided sign near the front on the finest grid, and a smaller area mismatch for the second-order scheme. For the assumed $H$, which is linear between neighbouring facet normals and is not fixed by the three facet speeds alone, they also cover the sufficiency of three facets for the seed, the facet positions, the pocket corner, and the stalled tip of a narrow stripe. At 0.5 nm spacing the second-order area mismatch is 10.42 nm² for the seed and 0.14 nm² for the pocket, each for a quarter section. The remaining lines size temperature error, capillarity, twinning, hydrogen, growth from a free lower corner at the oxide, and random nucleation, all from rough silicon inputs. The random fractions count full spherical grains in an unbounded solid.

## Verification by program

```python
"""
Result under test: a convex crystal growing with orientation-dependent normal
speed V(n) is the intersection of ALL half-planes x.n <= h(n) + t V(n), and a
convex amorphous pocket is the intersection of x.n <= h(n) - t V(n).
The level-set equation phi_t + H(grad phi) = 0, H(p) = |p| V(p/|p|), is solved
on a grid and compared with this planar-front construction.
Symbols: x along [110], y along [001] (nm); h(n) support function of the initial
shape; s = V001*t is the advance of a 001 front (nm), used as the time variable;
speeds inside H are in units of V001; w_a, w_b are the gradients of H between
the normals 001-111 and 111-110. Mirror planes lie at x = 0 and y = 0.
Material values are rough typical ones for silicon.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad

V001, V110, V111 = 1.0, 0.4, 0.05
n111 = np.array([np.sqrt(2 / 3), np.sqrt(1 / 3)])


def sector_gradients(v111):
    """Gradients of H that reproduce the three facet speeds."""
    grad_a = np.array([(v111 - n111[1] * V001) / n111[0], V001])
    grad_b = np.array([V110, (v111 - n111[0] * V110) / n111[1]])
    return grad_a, grad_b


w_a, w_b = sector_gradients(V111)
alpha_x = max(abs(w_a[0]), abs(w_b[0]))
alpha_y = max(abs(w_a[1]), abs(w_b[1]))


def hamiltonian(px, py):
    qx, qy = np.abs(px), np.abs(py)
    return np.maximum(w_a[0] * qx + w_a[1] * qy, w_b[0] * qx + w_b[1] * qy)


def minmod(a, b):
    return np.where(a * b > 0, np.where(np.abs(a) < np.abs(b), a, b), 0.0)


def one_sided_slopes(f, h, order):
    """Left and right slopes along axis 0: mirror at start, linear at end."""
    n = f.shape[0]
    g = np.empty((n + 4, f.shape[1]))
    g[2:-2] = f
    g[1], g[0] = f[0], f[1]
    g[-2] = 2 * f[-1] - f[-2]
    g[-1] = 3 * f[-1] - 2 * f[-2]
    d = (g[1:] - g[:-1]) / h
    left, right = d[1:n + 1], d[2:n + 2]
    if order == 2:
        c = d[1:] - d[:-1]
        m = minmod(c[:-1], c[1:])
        left = left + 0.5 * m[:n]
        right = right - 0.5 * m[1:n + 1]
    return left, right


def time_derivative(f, h, sign, order):
    lx, rx = one_sided_slopes(f, h, order)
    ly, ry = one_sided_slopes(f.T, h, order)
    ly, ry = ly.T, ry.T
    flux = sign * hamiltonian(0.5 * (lx + rx), 0.5 * (ly + ry))
    return -flux + 0.5 * alpha_x * (rx - lx) + 0.5 * alpha_y * (ry - ly)


def evolve(f, h, s_end, sign, order):
    """sign=+1: region f<0 grows; sign=-1: region f<0 shrinks."""
    steps = int(np.ceil(s_end / ((0.5 if order == 1 else 0.3) * h)))
    ds = s_end / steps
    assert ds * (alpha_x + alpha_y) / h <= 1
    for _ in range(steps):
        g = f + ds * time_derivative(f, h, sign, order)
        if order == 2:
            g = 0.5 * (f + g + ds * time_derivative(g, h, sign, order))
        f = g
    return f


def planar_fronts(x, y, slopes, supports, s, sign):
    """Maximum over independently moving planar fronts."""
    out = np.full(np.broadcast(x, y).shape, -np.inf)
    for (px, py), support in zip(slopes, supports):
        shift = support + sign * s * hamiltonian(px, py)
        out = np.maximum(out, px * x + py * y - shift)
    return out


def filled_fraction(f, h):
    gx, gy = np.gradient(f, h)
    return np.clip(0.5 - f / (h * (np.abs(gx) + np.abs(gy)) + 1e-12), 0, 1)


def crossing(coord, values):
    k = int(np.argmax(values > 0))
    assert k > 0
    return coord[k - 1] - values[k - 1] * (coord[k] - coord[k - 1]) / (
        values[k] - values[k - 1])


def grid(h):
    c = (np.arange(int(round(box / h))) + 0.5) * h
    return c, c[:, None], c[None, :]


box = 120.0                      # film thickness and half-width of the window
half_width, height, s_seed = 50.0, 40.0, 50.0
radius, s_pocket = 60.0, 30.0

# Facet speeds must be recovered from H.
assert abs(hamiltonian(0, 1) - V001) < 1e-12
assert abs(hamiltonian(1, 0) - V110) < 1e-12
assert abs(hamiltonian(*n111) - V111) < 1e-12

# All orientations, including ones absent from the initial shapes.
mu111 = n111[0] / n111.sum()
mu = np.append(np.linspace(0, 1, 201), mu111)
seed_slopes = np.column_stack([mu, 1 - mu])
seed_supports = seed_slopes @ np.array([half_width, height])
angle = np.append(np.linspace(0, np.pi / 2, 361), np.arctan2(n111[0], n111[1]))
pocket_slopes = np.column_stack([np.sin(angle), np.cos(angle)])
pocket_supports = np.full(len(angle), radius)

spacings = [2.0, 1.0, 0.5]
area_error, edge_error, area, saved = {}, {}, {}, {}
for h in spacings:
    c, x, y = grid(h)
    cases = {
        "seed": (np.maximum(x - half_width, y - height), s_seed, 1,
                 planar_fronts(x, y, seed_slopes, seed_supports, s_seed, 1)),
        "pocket": (np.hypot(x, y) - radius, s_pocket, -1,
                   planar_fronts(x, y, pocket_slopes, pocket_supports,
                                 s_pocket, -1))}
    for name, (start, s_end, sign, exact) in cases.items():
        near = np.abs(exact) < 5
        exact_fill = filled_fraction(exact, h)
        area[name, "exact", h] = exact_fill.sum() * h * h
        for order in (1, 2):
            f = evolve(start, h, s_end, sign, order)
            fill = filled_fraction(f, h)
            key = (name, order, h)
            area[key] = fill.sum() * h * h
            area_error[key] = np.abs(fill - exact_fill).sum() * h * h
            edge_error[key] = np.abs(f - exact)[near].max()
            saved[key] = f
            if order == 1 and h == spacings[-1]:
                # Monotone scheme: error has one sign.
                assert (f - exact)[near].min() > -1e-6

fine = spacings[-1]
for name in ("seed", "pocket"):
    for coarse, finer in zip(spacings[:-1], spacings[1:]):
        assert area_error[name, 1, finer] < 0.75 * area_error[name, 1, coarse]
        assert edge_error[name, 1, finer] < 0.90 * edge_error[name, 1, coarse]
    assert area_error[name, 2, fine] < area_error[name, 2, spacings[0]]
    assert area_error[name, 2, fine] < area_error[name, 1, fine]
    assert area_error[name, 2, fine] < 0.01 * area[name, "exact", fine]
assert edge_error["seed", 1, fine] < 2.5
assert edge_error["seed", 2, fine] < edge_error["seed", 1, fine]
assert edge_error["pocket", 2, fine] < 0.6

# Three facets alone must give the same seed shape as all orientations.
c, x, y = grid(fine)
three = np.array([[1, 0], [0, 1], [mu111, 1 - mu111]])
three_fronts = planar_fronts(x, y, three, three @ [half_width, height], s_seed, 1)
all_fronts = planar_fronts(x, y, seed_slopes, seed_supports, s_seed, 1)
assert np.abs(three_fronts - all_fronts).max() < 1e-9


def seed_polygon(s, v111=V111):
    ga, gb = sector_gradients(v111)
    origin = np.array([half_width, height])
    edge_a, edge_b = origin + s * ga, origin + s * gb
    return np.array([[0, 0], [edge_b[0], 0], edge_b, edge_a, [0, edge_a[1]]])


def polygon_area(v):
    nxt = np.roll(v, -1, axis=0)
    return 0.5 * abs(np.sum(v[:, 0] * nxt[:, 1] - nxt[:, 0] * v[:, 1]))


polygon = seed_polygon(s_seed)
edge_b, edge_a = polygon[2], polygon[3]
seed_area = polygon_area(polygon)
box_area = edge_b[0] * edge_a[1]
assert abs(area["seed", 2, fine] / seed_area - 1) < 0.01
assert abs(area["seed", 2, fine] / box_area - 1) > 0.1

# Facet positions read from the second-order level set.
f = saved["seed", 2, fine]
top = crossing(c, f[0])
side = crossing(c, f[:, 0])
row = int(np.argmin(np.abs(c - 0.5 * (edge_a[1] + edge_b[1]))))
x111 = crossing(c, f[:, row])
advance111 = n111 @ np.array([x111 - half_width, c[row] - height])
assert abs(top - edge_a[1]) < 0.3 and abs(side - edge_b[0]) < 0.3
assert abs(advance111 - V111 * s_seed) < 0.5

# Pocket: two rigidly translated arcs meet in a corner.
centre_a, centre_b = -s_pocket * w_a, -s_pocket * w_b
half_gap = 0.5 * np.linalg.norm(centre_a - centre_b)
corner = 0.5 * (centre_a + centre_b) + n111 * np.sqrt(radius**2 - half_gap**2)
at_corner = planar_fronts(corner[0], corner[1], pocket_slopes,
                          pocket_supports, s_pocket, -1)
assert abs(float(at_corner)) < 1e-3
pocket_top = crossing(c, saved["pocket", 2, fine][0])
pocket_side = crossing(c, saved["pocket", 2, fine][:, 0])
assert abs(pocket_top - (radius - s_pocket)) < 0.5
assert abs(pocket_side - (radius - V110 * s_pocket)) < 0.5

# Narrow stripe: the 001 facet vanishes and the tip stalls.
narrow, tall, s_stall = 20.0, 60.0, 50.0
c1, x1, y1 = grid(1.0)
f = evolve(np.maximum(x1 - narrow, y1 - tall), 1.0, s_stall, 1, 2)
tip_grid = crossing(c1, f[0])
tip_formula = tall + (V111 * s_stall - n111[0] * (c1[0] - narrow)) / n111[1]
s_close = narrow / abs(w_a[0])
assert s_close < s_stall and abs(tip_grid - tip_formula) < 2.5
assert tall + s_stall - tip_grid > 10

# Physical scale and neglected effects.
k_ev = constants.k / constants.e
temperature = constants.convert_temperature(550.0, "Celsius", "Kelvin")
prefactor, activation = 3e15, 2.7            # nm/s and eV
speed = prefactor * np.exp(-activation / (k_ev * temperature))
duration = s_seed / speed
hot = prefactor * np.exp(-activation / (k_ev * (temperature + 5))) / speed - 1
gamma, atom_volume, driving, bend = 0.4, 0.02, 0.1, 5.0
cap_energy = gamma / constants.e * 1e-18 * atom_volume / bend
kt = k_ev * temperature
cap_loss = 1 - np.expm1(-(driving - cap_energy) / kt) / np.expm1(-driving / kt)
twin_area = polygon_area(seed_polygon(s_seed, 3 * V111))
hydrogen_top = height + 0.5 * s_seed
wall_advance = V111 * s_seed / n111[0]
pinned_tip = np.linalg.solve(
    [[n111[0], n111[1]], [n111[0], -n111[1]]],
    [V111 * s_seed + n111[1] * height, V111 * s_seed])
nucleation_cm = 1e9                          # per cm3 per s
nucleation = nucleation_cm * 1e-21           # per nm3 per s
exposure = quad(lambda s: box**2 - polygon_area(seed_polygon(s)), 0, s_seed)[0]
nuclei = nucleation * 2 * 1000 * exposure / speed
grain_speed = V110 * speed
fraction = np.pi / 3 * nucleation * grain_speed**3 * duration**4
fraction_sum = quad(lambda b: nucleation * 4 * np.pi / 3
                    * (grain_speed * (duration - b))**3, 0, duration)[0]
assert abs(fraction_sum / fraction - 1) < 1e-8
time_ten_percent = duration * (0.1 / fraction)**0.25

print(f"Speed ratios 001:110:111 = {V001:g} : {V110:g} : {V111:g}")
print(f"w_a = ({w_a[0]:.4f}, {w_a[1]:.4f}), w_b = ({w_b[0]:.4f}, {w_b[1]:.4f})")
print(f"Rate inputs: {prefactor:.1e} nm/s, {activation} eV, {temperature:.2f} K")
print(f"001 speed = {speed:.4f} nm/s; seed anneal time = {duration:.0f} s")
print(f"Seed half-width, height, 001 advance = {half_width:g}, {height:g}, {s_seed:g} nm")
print(f"Film thickness and window half-width = {box:g} nm")
print(f"Exact edge 001/111 = ({edge_a[0]:.2f}, {edge_a[1]:.2f}) nm")
print(f"Exact edge 111/110 = ({edge_b[0]:.2f}, {edge_b[1]:.2f}) nm")
print(f"Level-set top, side = {top:.3f}, {side:.3f} nm")
print(f"111 advance: exact {V111*s_seed:.3f}, level set {advance111:.3f} nm")
print(f"Seed quarter area: exact {seed_area:.1f}, level set {area['seed',2,fine]:.1f} nm2")
print(f"Area if 111 facet is omitted = {box_area:.1f} nm2")
print(f"Time when seed 001 facet vanishes = {half_width/abs(w_a[0])/speed:.0f} s")
print(f"Pocket radius, 001 advance = {radius:g}, {s_pocket:g} nm")
print(f"Pocket time = {s_pocket/speed:.0f} s")
print(f"Pocket flat half-lengths 001, 110 = {centre_a[0]:.2f}, {centre_b[1]:.2f} nm")
print(f"Pocket corner = ({corner[0]:.2f}, {corner[1]:.2f}) nm")
print(f"Pocket level-set top, side = {pocket_top:.3f}, {pocket_side:.3f} nm")
print(f"Pocket quarter area: planar {area['pocket','exact',fine]:.1f}, "
      f"level set {area['pocket',2,fine]:.1f} nm2")
print("Errors: case, order, spacing nm, area mismatch nm2, max |dphi| nm")
for name in ("seed", "pocket"):
    for order in (1, 2):
        for h in spacings:
            k = (name, order, h)
            print(f"  {name:6s} {order} {h:3.1f} {area_error[k]:8.2f} {edge_error[k]:7.3f}")
print(f"Narrow stripe half-width, height, advance = {narrow:g}, {tall:g}, {s_stall:g} nm")
print(f"Its 001 facet vanishes at 001 advance = {s_close:.2f} nm")
print(f"Height at x = {c1[0]:g} nm: exact {tip_formula:.2f}, level set {tip_grid:.2f} nm")
print(f"Stalled tip speed / 001 speed = {V111/n111[1]:.4f}")
print(f"Rate change for +5 K = {100*hot:.1f} %")
print(f"Capillary inputs: {gamma} J/m2, {atom_volume} nm3, {driving} eV/atom")
print(f"Capillary slowing at {bend:g} nm radius = {100*cap_loss:.1f} %")
print(f"Area change if twins triple 111 speed = {100*(twin_area/seed_area-1):.1f} %")
print(f"Top height if hydrogen halves all speeds = {hydrogen_top:.1f} nm")
print(f"Free lower corner: advance at wall {wall_advance:.2f}, at tip {pinned_tip[0]:.2f} nm")
print(f"Lateral advance with mirror plane at oxide = {V110*s_seed:.2f} nm")
print(f"Assumed nucleation rate = {nucleation_cm:.1e} per cm3 per s")
print(f"Expected random nuclei per um of stripe = {nuclei:.4f}")
print(f"Random crystallized fraction = {fraction:.2e}")
print(f"Time to 10 % extended random fraction in unbounded solid = {time_ten_percent:.0f} s")
print("verified")
```

Running it gives:

```
Speed ratios 001:110:111 = 1 : 0.4 : 0.05
w_a = (-0.6459, 1.0000), w_b = (0.4000, -0.4791)
Rate inputs: 3.0e+15 nm/s, 2.7 eV, 823.15 K
001 speed = 0.0884 nm/s; seed anneal time = 566 s
Seed half-width, height, 001 advance = 50, 40, 50 nm
Film thickness and window half-width = 120 nm
Exact edge 001/111 = (17.71, 90.00) nm
Exact edge 111/110 = (70.00, 16.05) nm
Level-set top, side = 90.000, 70.000 nm
111 advance: exact 2.500, level set 2.419 nm
Seed quarter area: exact 4366.3, level set 4355.9 nm2
Area if 111 facet is omitted = 6300.0 nm2
Time when seed 001 facet vanishes = 876 s
Pocket radius, 001 advance = 60, 30 nm
Pocket time = 340 s
Pocket flat half-lengths 001, 110 = 19.38, 14.37 nm
Pocket corner = (47.37, 23.07) nm
Pocket level-set top, side = 30.002, 48.002 nm
Pocket quarter area: planar 1370.7, level set 1370.6 nm2
Errors: case, order, spacing nm, area mismatch nm2, max |dphi| nm
  seed   1 2.0    94.11   2.080
  seed   1 1.0    47.48   1.420
  seed   1 0.5    23.81   0.977
  seed   2 2.0    47.66   1.436
  seed   2 1.0    22.31   0.872
  seed   2 0.5    10.42   0.524
  pocket 1 2.0     9.49   0.540
  pocket 1 1.0     4.36   0.282
  pocket 1 0.5     2.10   0.155
  pocket 2 2.0     1.98   0.151
  pocket 2 1.0     0.51   0.072
  pocket 2 0.5     0.14   0.041
Narrow stripe half-width, height, advance = 20, 60, 50 nm
Its 001 facet vanishes at 001 advance = 30.97 nm
Height at x = 0.5 nm: exact 91.91, level set 91.63 nm
Stalled tip speed / 001 speed = 0.0866
Rate change for +5 K = 25.8 %
Capillary inputs: 0.4 J/m2, 0.02 nm3, 0.1 eV/atom
Capillary slowing at 5 nm radius = 4.9 %
Area change if twins triple 111 speed = 9.8 %
Top height if hydrogen halves all speeds = 65.0 nm
Free lower corner: advance at wall 3.06, at tip 17.20 nm
Lateral advance with mirror plane at oxide = 20.00 nm
Assumed nucleation rate = 1.0e+09 per cm3 per s
Expected random nuclei per um of stripe = 0.0125
Random crystallized fraction = 4.74e-06
Time to 10 % extended random fraction in unbounded solid = 6820 s
verified
```
